# Does counting neighbours give the right vibrational entropy for a bcc alloy with a small $C_{11}-C_{12}$?

**Question.** I am working through the Zener–Friedel argument for why a bcc phase can take over from a close-packed one on heating. In the classical harmonic limit the entropy difference per atom is

$$\Delta S = S_{\rm bcc}-S_{\rm cp}=3k_B\ln\frac{\omega_{\rm cp}}{\omega_{\rm bcc}},$$

with logarithmic-mean frequencies. Friedel then takes $\omega^2$ proportional to the coordination number and gets $\tfrac32k_B\ln(12/8)=$ 0.608 $k_B$.

My case is beta-brass, CuZn, treated as a bcc crystal with a small $C_{11}-C_{12}$. Such a crystal has a branch of very soft shear waves. A logarithmic mean gives soft modes a lot of weight, but a neighbour count knows nothing about them. Which assumption lets the count replace the logarithmic mean? If I drop it, what is the first correction, and how large is it for a crystal like mine?

---

**Answer.** The assumption is that the two vibrational spectra have the same shape and differ by a scale factor. Dropping it adds a term set by the relative spread of the squared frequencies. In a spring model of your crystal, this first correction raises $\Delta S$ by 12 percent and lowers the transition temperature. Summing over all modes gives a larger shift of the same sign.

## Where the assumption enters

Take harmonic crystals at zero pressure and at temperatures where $k_BT$ is large compared with every $\hbar\omega$. Each mode then has the entropy $k_B[1-\ln(\hbar\omega/k_BT)]$ and the energy $k_BT$. The vibrational energies of the two phases cancel, so

$$\Delta F=\Delta E-T\,\Delta S,\qquad T_0=\frac{\Delta E}{\Delta S},$$

where $\Delta E=E_{\rm bcc}-E_{\rm cp}>0$ is the static energy difference per atom. Configurational entropy is taken to be equal in both phases, so $\Delta S$ is purely vibrational.

The masses of Cu and Zn drop out. The squared frequencies are the eigenvalues of $M^{-1/2}\Phi M^{-1/2}$, where $\Phi$ is the force-constant matrix and $M$ the diagonal mass matrix. The sum of their logarithms is $\ln\det\Phi-\ln\det M$, and the second term is the same for two phases of one composition. (The three uniform translations are left out; their share per atom vanishes in a large crystal.) With $\lambda$ for the eigenvalues of $\Phi$ and angle brackets for the average over all modes,

$$\Delta S=\tfrac32k_B\left[\langle\ln\lambda\rangle_{\rm cp}-\langle\ln\lambda\rangle_{\rm bcc}\right].$$

Now let $\mu=\langle\lambda\rangle$ be the mean stiffness. Splitting it off gives

$$\langle\ln\lambda\rangle=\ln\mu+\left\langle\ln\frac{\lambda}{\mu}\right\rangle .$$

A neighbour count supplies the first term. The second depends on the distribution of $\lambda/\mu$, which is the shape of the spectrum. If both phases have the same distribution, the second terms cancel and $\Delta S=\tfrac32k_B\ln(\mu_{\rm cp}/\mu_{\rm bcc})$. That cancellation is the assumption.

## The mean stiffness

Join the atoms by central springs at their natural length. A bond of type $b$ has the spring constant $\kappa_b$ and the unit vector $\mathbf n_b$. The block of $\Phi$ that couples an atom to itself is $\sum_b\kappa_b\,\mathbf n_b\mathbf n_b^{T}$, summed over all bonds of that atom. The block that couples it to the neighbour at the end of bond $b$ is $-\kappa_b\,\mathbf n_b\mathbf n_b^{T}$.

In a cubic arrangement of bonds the first block is a multiple of the unit matrix. Its trace is $\sum_b\kappa_b$, so

$$\mu=\tfrac13\sum_b\kappa_b .$$

With $z$ equal springs this is $z\kappa/3$. Taking the same $\kappa$ in both phases gives Friedel's ratio 12/8.

## The first correction

Write $\lambda=\mu(1+\delta)$, so that $\langle\delta\rangle=0$. For wave vector $\mathbf q$ and bond vectors $\mathbf R_b$,

$$\Phi(\mathbf q)=\sum_b\kappa_b\,\mathbf n_b\mathbf n_b^{T}\left[1-\cos(\mathbf q\cdot\mathbf R_b)\right].$$

With positive springs, each bracket lies between 0 and 2, so every $\lambda$ lies between 0 and $2\mu$. Hence $-1\le\delta\le1$, and the logarithm of every mode with $\lambda>0$ can be expanded:

$$\left\langle\ln\frac{\lambda}{\mu}\right\rangle=-\tfrac12\langle\delta^2\rangle+\tfrac13\langle\delta^3\rangle-\dots$$

The first correction needs $\langle\delta^2\rangle$, and for that no frequency has to be calculated. The diagonal block of $\Phi^2$ is the sum of an on-site part and of paths that go to a neighbour and back:

$$(\Phi^2)_{ii}=\mu^2\mathbf 1+\sum_b\kappa_b^2\,\mathbf n_b\mathbf n_b^{T},$$

since $(\mathbf n\mathbf n^T)^2=\mathbf n\mathbf n^T$. One third of the trace is $\langle\lambda^2\rangle=\mu^2+\tfrac13\sum_b\kappa_b^2$. Therefore

$$\langle\delta^2\rangle=\frac{\langle\lambda^2\rangle-\mu^2}{\mu^2}=\frac{3}{Z},\qquad Z=\frac{\left(\sum_b\kappa_b\right)^2}{\sum_b\kappa_b^2}.$$

The number $Z$ is an effective coordination. For $z$ equal springs it is $z$ itself. Fewer bonds thus do two things: they lower the mean stiffness, and they widen the spectrum relative to that mean.

Inserting this into $\Delta S$ gives, to first order in the spread,

$$\Delta S\approx\underbrace{\tfrac32k_B\ln\frac{\mu_{\rm cp}}{\mu_{\rm bcc}}}_{\Delta S_0}+\underbrace{\tfrac94k_B\left(\frac1{Z_{\rm bcc}}-\frac1{Z_{\rm cp}}\right)}_{\Delta S_1}.$$

For equal nearest-neighbour springs, $Z_{\rm bcc}=8$ and $Z_{\rm cp}=12$, so $\Delta S_1=\tfrac{3}{32}k_B=$ 0.0938 $k_B$. It adds to Friedel's 0.608 $k_B$.

## Putting in the small $C_{11}-C_{12}$

A bcc crystal with nearest-neighbour springs alone has $C_{11}=C_{12}$. To see this, stretch the crystal by $\epsilon$ along $x$ and compress it by $\epsilon$ along $y$. A bond along $\langle111\rangle$ changes its length in proportion to $n_x^2-n_y^2$, which is zero. The crystal offers no resistance to this shear and sits at the edge of mechanical stability.

So give the bcc phase a second spring. Let $\kappa_1$ act along the 8 nearest-neighbour bonds and $\kappa_2$ along the 6 second-neighbour bonds of length $a$, the cubic lattice constant. Use the same $\kappa_2$ for Cu–Cu and Zn–Zn pairs. Every site is then a centre of inversion of the spring network, so a uniform strain causes no extra internal displacement.

The energy per atom under a strain $\varepsilon$ is $\tfrac14\sum_b\kappa_bR_b^2(\mathbf n_b^T\varepsilon\,\mathbf n_b)^2$, and the volume per atom is $a^3/2$.

- For the shear just described, four second-neighbour bonds contribute. The energy density is $2\kappa_2\epsilon^2/a$. Setting it equal to $(C_{11}-C_{12})\epsilon^2$ gives $C'=\tfrac12(C_{11}-C_{12})=\kappa_2/a$.
- For an engineering shear $\gamma$ in the $xy$ plane, the eight nearest-neighbour bonds contribute. The energy density is $\kappa_1\gamma^2/(3a)$. Setting it equal to $\tfrac12C_{44}\gamma^2$ gives $C_{44}=2\kappa_1/(3a)$.

The anisotropy ratio fixes the ratio of the springs:

$$A=\frac{C_{44}}{C'}=\frac{2\kappa_1}{3\kappa_2},\qquad r\equiv\frac{\kappa_2}{\kappa_1}=\frac{2}{3A}.$$

A small $C_{11}-C_{12}$, measured against $C_{44}$, means a large $A$ and a small $r$. The bcc phase now has

$$\mu_{\rm bcc}=\frac{\kappa_1(8+6r)}{3},\qquad Z_{\rm bcc}=\frac{(8+6r)^2}{8+6r^2}.$$

For the close-packed phase take fcc with 12 nearest-neighbour springs $\kappa_1$, so $\mu_{\rm cp}=4\kappa_1$ and $Z_{\rm cp}=12$. The mean-stiffness term becomes $\Delta S_0=\tfrac32k_B\ln[12/(8+6r)]$. It returns to Friedel's value as $r\to0$.

## The size of the correction

I assume $A=$ 8 for the beta-brass model, and assume two other values on either side for comparison. Entropies are in units of $k_B$ per atom.

| $A$ | $\kappa_2/\kappa_1$ | $Z_{\rm bcc}$ | $\Delta S_0$ | $\Delta S_1$ |
|---|---|---|---|---|
| 4 | 0.167 | 9.92 | 0.432 | 0.0394 |
| 8 | 0.0833 | 8.98 | 0.517 | 0.0629 |
| 16 | 0.0417 | 8.50 | 0.562 | 0.0773 |

In the model of your crystal, the first correction is 0.0629 $k_B$ on top of 0.517 $k_B$. The table also shows that it grows as $C'$ falls relative to $C_{44}$. In the limit $C'\to0$ it reaches $\tfrac3{32}k_B$.

Its sign depends on the anisotropy. The correction favours bcc as long as $Z_{\rm bcc}<12$. With the formula above, the boundary $Z_{\rm bcc}=12$ becomes $9r^2-24r+8=0$. For $A\ge1$ the relevant root is $r=(4-2\sqrt2)/3$, so bcc gains when

$$A>1+\frac1{\sqrt2}.$$

An elastically isotropic crystal of this kind, with $A=1$, would lose entropy through the first correction. The assumed beta-brass model is on the side that gains.

To turn this into temperatures, assume $\Delta E=$ 20 meV per atom. The same-shape assumption gives $T_0=$ 449 K. With the first correction, $T_0=$ 400 K. The extra entropy makes the bcc phase take over at a lower temperature.

## What the soft branch does to the expansion

You were worried about the soft shear waves, and the model shows what they do. Take $\mathbf q$ along $[110]$ and displacements along $[1\bar10]$. Each nearest-neighbour bond is then either perpendicular to the displacement or has $\mathbf q\cdot\mathbf R_b=0$. In both cases it exerts no restoring force. What remains comes from $\kappa_2$:

$$\lambda=2\kappa_2\left(1-\cos\theta\right),\qquad \theta=q_xa=q_ya .$$

Even at its top, $\lambda=4\kappa_2$, this branch reaches a fraction of the mean stiffness equal to

$$\frac{\lambda}{\mu_{\rm bcc}}=\frac{12r}{8+6r}=\frac{2}{2A+1},$$

which is 0.118 for the assumed $A$. There the true logarithm is −2.14, while the expansion cut after $\delta^2$ gives −1.27. For a mode with $\delta<0$, every omitted term of the series is negative. The truncated expansion therefore understates the entropy of each soft mode.

The fcc spectrum has omitted terms too, so the net effect on $\Delta S$ has to come from a sum over both spectra. I evaluated $\langle\ln(\lambda/\mu)\rangle$ from $\Phi(\mathbf q)$ on a cubic grid of wave vectors, shifted by half a step from $\mathbf q=0$ along each axis. It has 16 points along each edge of a cube of side $4\pi/a$, with $a$ the cubic lattice constant of the structure in question. A coarser grid with 12 points along each edge changes the resulting total $\Delta S$ by less than 2 percent. For the assumed $A$:

| Treatment of the spectrum | Shape term ($k_B$) | Total $\Delta S$ ($k_B$) | $T_0$ (K) |
|---|---|---|---|
| Same shape in both phases | 0 | 0.52 | 450 |
| First correction | 0.063 | 0.58 | 400 |
| Sum over all modes | 0.14 | 0.66 | 350 |

The first correction has the right sign, but it is smaller than the full shape term. It supplies 44 percent of it.

## Keeping two effects apart

The spring $\kappa_2$ enters $\Delta S$ in two places. It raises the mean stiffness of the bcc phase, which lowers $\Delta S_0$ from Friedel's 0.608 $k_B$ to 0.517 $k_B$. That is a better count of bonds, and it leaves the same-shape assumption untouched. The shape term is the separate price of that assumption, and it has the opposite sign here.

So for your crystal, a neighbour count should be followed by two steps: weight each bond by its spring constant to get $\mu$, then correct for the spread through $Z$. If $A$ is as large as assumed here, replace the second step by the full average of $\ln\lambda$ when you need the whole shape term. These results hold for classical harmonic vibrations, central springs at their natural length, and the same nearest-neighbour spring in both phases.